# Square-root electron density beside a coplanar gate: a numerical check

```python
"""Electron density beside a depletion strip made by a coplanar gate.

Result under test (atomic units):
    n(x) = n0*sqrt((x-l)/(x+l)) for x > l,   l = kappa*V/(2*pi^2*n0)
Gate: x < -l at potential -V.  Bare positive background n0: |x| < l.
Electron gas: x > l at potential 0.  kappa is the mean permittivity of the
two half-spaces.  A = 2*pi*n0/kappa is the field scale.
Numerical work uses nm, V and electrons per nm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Round parameters, regime of a gated GaAs/AlGaAs heterostructure
density_cm2 = 2.0e11
eps_below = 12.9
eps_above = 1.0
gate_volts = 2.0
mass = 0.067
temperature = 4.0
gas_depth = 60.0
barrier_ev = 0.7
breakdown_mv_cm = 0.4

bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # V nm
n0 = density_cm2 * 1e-14
kappa = (eps_below + eps_above) / 2
half_bohr = (kappa * (gate_volts / hartree_ev)
             / (2 * np.pi**2 * n0 * bohr_nm**2))
half = half_bohr * bohr_nm
width = 2 * half
field_scale = 2 * np.pi * coulomb * n0 / kappa  # V/nm


def profile(distance):
    """Density over n0 at a distance from the gas edge."""
    return np.sqrt(distance / (distance + width))


def strip_rise(x):
    """Potential above the gate inside the depleted strip, in V."""
    return field_scale * (half * (np.arcsin(x / half) + np.pi / 2)
                          + np.sqrt(half**2 - x**2))


# Test 1: in-plane field by direct integration over the charge.
# Here l = 1, n0 = 1, and the field is in units of A.
def summed_field(x):
    opts = dict(limit=400, epsabs=1e-10, epsrel=1e-10)
    gate = quad(lambda t: -4 / (t + np.sqrt(t*t + 2)) / (x + 1 + t*t),
                0, np.inf, **opts)[0]

    def gas_charge(y):
        return 1 - np.sqrt((y - 1) / (y + 1))

    if x < 1:
        strip = -quad(lambda y: 1.0, -1, 1, weight="cauchy", wvar=x)[0]
        gas = quad(lambda t: (1 - t / np.sqrt(2 + t*t)) * 2*t
                   / (x - 1 - t*t), 0, np.inf, **opts)[0]
    else:
        strip = quad(lambda y: 1 / (x - y), -1, 1, **opts)[0]
        gas = -quad(gas_charge, 1, 2*x, weight="cauchy", wvar=x,
                    limit=400)[0]
        gas += quad(lambda y: gas_charge(y) / (x - y), 2*x, np.inf,
                    **opts)[0]
    return (gate + strip + gas) / np.pi


gas_field_error = max(abs(summed_field(x)) for x in (1.2, 2.0, 5.0))
assert gas_field_error < 1e-5
strip_field_error = max(
    abs(summed_field(x) + np.sqrt((1 - x) / (1 + x)))
    for x in (-0.8, -0.3, 0.2, 0.7))
assert strip_field_error < 1e-5
nodes, weights = np.polynomial.legendre.leggauss(8)
angles = nodes * np.pi / 2
drop = -np.pi / 2 * sum(w * summed_field(np.sin(a)) * np.cos(a)
                        for w, a in zip(weights, angles))
assert abs(drop - np.pi) < 1e-5


# Test 2: boundary-element solution from Coulomb potentials and images.
def log_primitive(u, h):
    return (0.5 * u * np.log(u*u + h*h + 1e-300) - u
            + h * np.arctan2(u, h))


def ribbon_potential(x, z, left, right, source_z):
    """Potential of a ribbon of unit density; depths are below surface."""
    def integral(h):
        return log_primitive(right - x, h) - log_primitive(left - x, h)
    image = (eps_below - eps_above) / (eps_below + eps_above)
    return -2 * coulomb / eps_below * (
        integral(np.abs(z - source_z)) + image * integral(z + source_z))


def solve_device(gap, depth, count=400):
    """Gate edge at 0 on the surface, gas edge at gap, gas at depth.

    The response is linear in voltage.  The equilibrium voltage is the one
    at which the density in the tiny first gas element is zero.
    """
    s = gap * 1e-7 * np.expm1(np.linspace(0, np.log(1e11), count + 1))
    left = np.concatenate((-s[1:], gap + s[:-1]))
    right = np.concatenate((-s[:-1], gap + s[1:]))
    z = np.repeat([0.0, depth], count)
    mid = (left + right) / 2
    far = s[-1]
    # Gate unknowns are measured from a uniform electron density n0.
    fixed = n0 * (ribbon_potential(mid, z, -far, gap, depth)
                  - ribbon_potential(mid, z, -far, 0.0, 0.0))
    size = 2 * count
    matrix = np.zeros((size + 1, size + 1))
    matrix[:size, :size] = ribbon_potential(
        mid[:, None], z[:, None], left[None, :], right[None, :],
        z[None, :])
    matrix[:size, size] = -1
    matrix[size, :size] = (right - left) / far
    rhs = np.zeros((size + 1, 2))
    rhs[:size, 0] = -fixed
    rhs[size, 0] = -n0 * gap / far
    rhs[:count, 1] = -1
    answer = np.linalg.solve(matrix, rhs)
    base = n0 - answer[count:size, 0]
    slope = -answer[count:size, 1]
    return dict(s=mid[count:] - gap, base=base, slope=slope,
                volts=-base[0] / slope[0], answer=answer,
                left=left, right=right, gap=gap)


def coplanar_potential(device, x, volts):
    """Potential in the strip relative to the gas, for zero depth."""
    charge = device["answer"][:, 0] + volts * device["answer"][:, 1]
    value = ribbon_potential(x, 0.0, device["left"], device["right"],
                             0.0) @ charge[:-1]
    value += n0 * ribbon_potential(x, 0.0, 0.0, device["gap"], 0.0)
    return value - charge[-1]


flat = solve_device(width, 0.0)
assert abs(flat["volts"] / gate_volts - 1) < 5e-3
window = (flat["s"] > 0.01 * width) & (flat["s"] < 30 * width)
distance = flat["s"][window]
numeric = (flat["base"] + flat["volts"] * flat["slope"])[window] / n0
profile_error = np.max(np.abs(numeric - profile(distance)))
assert profile_error < 5e-3
for x in (-0.5 * half, 0.0, 0.5 * half):
    rise = coplanar_potential(flat, x + half, flat["volts"]) + flat["volts"]
    assert abs(rise / strip_rise(x) - 1) < 5e-3

# Displaced edge: the same gap with a voltage that does not fit it.
for ratio in (0.8, 1.2):
    volts = ratio * flat["volts"]
    trial = (flat["base"] + volts * flat["slope"]) / n0
    x = distance + half
    expected = (x - ratio * half) / np.sqrt(x**2 - half**2)
    assert np.max(np.abs(trial[window] - expected)) < 1e-2
    outside = coplanar_potential(flat, width * 0.999, volts)
    if ratio < 1:
        assert trial[0] > 0 and outside > 0  # electrons drawn outward
    else:
        assert trial[0] < 0 and outside < 0  # impossible negative density
assert coplanar_potential(flat, width * 0.98, flat["volts"]) < 0

# Energy just outside the gas edge, against the full strip potential
small = 1e-3 * width
edge_energy = gate_volts - strip_rise(half - small)
edge_law = 2 / 3 * field_scale * small**1.5 / np.sqrt(width)
assert abs(edge_energy / edge_law - 1) < 5e-3

# Effect of a gate on the surface with the gas below it
deep_width = brentq(
    lambda g: solve_device(g, gas_depth)["volts"] - gate_volts,
    0.2 * width, 1.5 * width, xtol=1e-3)
deep = solve_device(deep_width, gas_depth)
coarse = solve_device(deep_width, gas_depth, count=250)
assert abs(coarse["volts"] / gate_volts - 1) < 5e-3
deep_density = (deep["base"] + gate_volts * deep["slope"]) / n0
deep_100 = np.interp(100.0, deep["s"], deep_density)
threshold = 4 * np.pi * coulomb * n0 * gas_depth / eps_below

# Other neglected effects.  The edge lengths come from energy balance at
# the gas edge and give orders of magnitude only: in a coplanar
# Thomas-Fermi solution the Fermi energy moves the edge about 7 nm into
# the strip, more than fermi_length.
fermi_ev = np.pi * n0 * bohr_nm**2 / mass * hartree_ev
fermi_length = 1.5 * fermi_ev / field_scale
kinetic = hartree_ev * bohr_nm**2 / (2 * mass)  # eV nm^2
quantum_length = (1.5 * kinetic * np.sqrt(width) / field_scale)**(2 / 7)
thermal_ev = const.k * temperature / const.e
thermal_length = (1.5 * thermal_ev * np.sqrt(width)
                  / field_scale)**(2 / 3)
spacing = 1 / np.sqrt(n0)
r_s = mass / (eps_below * bohr_nm * np.sqrt(np.pi * n0))
breakdown_zone = width / (1 + (breakdown_mv_cm / 10 / field_scale)**2)
field_10 = field_scale * np.sqrt((width - 10) / 10)
turning = brentq(lambda x: strip_rise(x) - barrier_ev, -half, half)
exponent = 2 * quad(
    lambda x: np.sqrt(max(barrier_ev - strip_rise(x), 0) / kinetic),
    -half, turning)[0]

print(f"Sheet density n0: {density_cm2:.2e} cm^-2")
print(f"Permittivity below, above: {eps_below:.1f}, {eps_above:.1f}")
print(f"Mean permittivity kappa: {kappa:.2f}")
print(f"Gate voltage magnitude V: {gate_volts:.2f} V")
print(f"Field scale A: {10 * field_scale:.4f} MV/cm")
print(f"Half-width l: {half:.1f} nm = {half_bohr:.0f} bohr")
print(f"Strip width 2l: {width:.1f} nm")
print(f"Strip width if air side neglected: "
      f"{width * eps_below / (2 * kappa):.1f} nm")
for s in (10, 50, 100, 200, 500, 1000):
    print(f"n/n0 at {s} nm from gas edge: {profile(s):.4f}")
print(f"Edge law sqrt(s/2l) at 10 nm: {np.sqrt(10 / width):.4f}")
print(f"Edge law sqrt(s/2l) at 100 nm: {np.sqrt(100 / width):.4f}")
for r in (0.5, 0.9):
    print(f"Distance where n/n0 = {r}: {width*r*r/(1-r*r):.1f} nm")
print(f"Mean field across strip: {10 * gate_volts / width:.4f} MV/cm")
print(f"In-plane field 10 nm from gate edge: {10 * field_10:.3f} MV/cm")
print(f"Integrated strip voltage / (A l): {drop:.6f}")
print(f"Largest summed field on gas / A: {gas_field_error:.1e}")
print(f"Boundary-element voltage for 2l: {flat['volts']:.4f} V")
print(f"Largest profile difference / n0: {profile_error:.1e}")
print(f"Gas depth in surface-gate check: {gas_depth:.0f} nm")
print(f"Depletion threshold under gate: {threshold:.3f} V")
print(f"Strip width with this depth: {deep_width:.1f} nm")
print(f"Width change due to depth: {100*(deep_width/width-1):.1f} %")
print(f"n/n0 at 100 nm with this depth: {deep_100:.4f}")
print(f"Effective mass: {mass:.3f} electron masses")
print(f"Fermi energy at n0: {1000 * fermi_ev:.2f} meV")
print(f"Fermi-pressure edge length: {fermi_length:.1f} nm")
print(f"Zero-point edge length: {quantum_length:.1f} nm")
print(f"Temperature: {temperature:.1f} K")
print(f"Thermal energy: {1000 * thermal_ev:.3f} meV")
print(f"Thermal edge length: {thermal_length:.1f} nm")
print(f"Mean charge spacing: {spacing:.1f} nm")
print(f"Interaction parameter r_s, permittivity below: {r_s:.2f}")
print(f"Rough breakdown field: {breakdown_mv_cm:.1f} MV/cm")
print(f"Zone above it at gate edge: {breakdown_zone:.2f} nm")
print(f"Rough gate barrier: {barrier_ev:.1f} eV")
print(f"Tunnelling distance at gate: {turning + half:.1f} nm")
print(f"Tunnelling exponent: {exponent:.1f}")
print(f"Tunnelling probability: {np.exp(-exponent):.1e}")
print("tests ok")
```

Running it gives:

```
Sheet density n0: 2.00e+11 cm^-2
Permittivity below, above: 12.9, 1.0
Mean permittivity kappa: 6.95
Gate voltage magnitude V: 2.00 V
Field scale A: 0.0260 MV/cm
Half-width l: 244.5 nm = 4621 bohr
Strip width 2l: 489.0 nm
Strip width if air side neglected: 453.8 nm
n/n0 at 10 nm from gas edge: 0.1416
n/n0 at 50 nm from gas edge: 0.3046
n/n0 at 100 nm from gas edge: 0.4120
n/n0 at 200 nm from gas edge: 0.5388
n/n0 at 500 nm from gas edge: 0.7110
n/n0 at 1000 nm from gas edge: 0.8195
Edge law sqrt(s/2l) at 10 nm: 0.1430
Edge law sqrt(s/2l) at 100 nm: 0.4522
Distance where n/n0 = 0.5: 163.0 nm
Distance where n/n0 = 0.9: 2084.8 nm
Mean field across strip: 0.0409 MV/cm
In-plane field 10 nm from gate edge: 0.180 MV/cm
Integrated strip voltage / (A l): 3.141593
Largest summed field on gas / A: 1.8e-12
Boundary-element voltage for 2l: 2.0000 V
Largest profile difference / n0: 9.7e-05
Gas depth in surface-gate check: 60 nm
Depletion threshold under gate: 0.168 V
Strip width with this depth: 523.1 nm
Width change due to depth: 7.0 %
n/n0 at 100 nm with this depth: 0.4934
Effective mass: 0.067 electron masses
Fermi energy at n0: 7.15 meV
Fermi-pressure edge length: 4.1 nm
Zero-point edge length: 12.7 nm
Temperature: 4.0 K
Thermal energy: 0.345 meV
Thermal edge length: 2.7 nm
Mean charge spacing: 22.4 nm
Interaction parameter r_s, permittivity below: 1.24
Rough breakdown field: 0.4 MV/cm
Zone above it at gate edge: 2.06 nm
Rough gate barrier: 0.7 eV
Tunnelling distance at gate: 37.9 nm
Tunnelling exponent: 44.6
Tunnelling probability: 4.2e-20
tests ok
```
